# Exponents of Kolmogorov-Avrami-Ishibashi Switching for Pre-existing Nuclei and Constant Nucleation: a numerical check

```python
"""Kolmogorov-Avrami-Ishibashi (KAI) switching, tested by direct simulation.

Result under test: the switched fraction is c(t) = 1 - exp(-A(t)), with
    A(t) = C v^D [ N t^D + J t^(D+1)/(D+1) ].
Nuclei present at t=0 alone give exponent D; constant nucleation alone, D+1.
D: dimension; v: wall speed; N: density of nuclei present at t=0;
J: nucleation rate per unswitched volume; C: volume of a domain of unit radius.
Lengths are in micrometres (um), times in microseconds (us).
The simulation never uses A(t): it creates nuclei, rejects those born in
switched material, and records when probe points are first reached.
"""
import numpy as np
from math import gamma, pi, log, exp, sqrt
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(20240)
FAR = 1.0e9  # arrival time assigned when no nucleus exists


def ball(D):
    return pi ** (D / 2) / gamma(D / 2 + 1)


def extended(t, D, N, J, v, C):
    return C * v ** D * (N * t ** D + J * t ** (D + 1) / (D + 1))


def simulate(D, N, J, delay, times, L, runs, norm=2, periodic=True, probes=60):
    """Unswitched fraction per run: real nuclei only, and with phantoms.

    delay(distance) is the age at which a domain reaches that distance.
    Also returns the largest arrival-time change caused by phantoms and
    the share of all nuclei that are phantoms.
    """
    times = np.asarray(times)
    t_end = times[-1]
    q_real = np.empty((runs, len(times)))
    q_all = np.empty((runs, len(times)))
    gap, phantoms, total = 0.0, 0, 0

    def distance(a, b):
        d = np.abs(a[:, None, :] - b[None, :, :])
        if periodic:
            d = np.minimum(d, L - d)
        return d.max(axis=2) if norm == "max" else np.sqrt((d * d).sum(axis=2))

    for run in range(runs):
        m0 = rng.poisson(N * L ** D)
        m1 = rng.poisson(J * L ** D * t_end)
        m = m0 + m1
        birth = np.concatenate([np.zeros(m0), np.sort(rng.uniform(0, t_end, m1))])
        place = rng.uniform(0, L, (m, D))
        real = np.ones(m, dtype=bool)
        if m1 > 0:
            reach = birth[:, None] + delay(distance(place, place))
            for j in range(m0, m):
                real[j] = not np.any(real[:j] & (reach[:j, j] <= birth[j]))
        points = rng.uniform(0, L, (probes, D))
        arrival = birth[:, None] + delay(distance(place, points))
        first_all = arrival.min(axis=0, initial=FAR)
        first_real = arrival[real].min(axis=0, initial=FAR)
        gap = max(gap, float(np.max(np.abs(first_all - first_real))))
        phantoms += int(m - real.sum())
        total += m
        q_real[run] = (first_real[:, None] > times).mean(axis=0)
        q_all[run] = (first_all[:, None] > times).mean(axis=0)
    return q_real, q_all, gap, phantoms / max(total, 1)


def mean_error(x):
    return x.mean(axis=0), x.std(axis=0, ddof=1) / sqrt(len(x))


def measured_exponent(q, times):
    """Slope of ln(-ln q) against ln t, first to last time, with its error."""
    a, b = q[:, 0].mean(), q[:, -1].mean()
    span = log(times[-1] / times[0])
    slope = log(log(b) / log(a)) / span
    influence = (q[:, -1] / (b * log(b)) - q[:, 0] / (a * log(a))) / span
    return slope, influence.std(ddof=1) / sqrt(len(q))


SIGMAS = 4.5  # allowed statistical deviation in standard errors
RUNS = 1500
v, N0, J0, Ps = 2.0, 0.05, 0.02, 0.25


def linear(d):
    return d / v


def check_fraction(q, times, A):
    mean, err = mean_error(q)
    for k, t in enumerate(times):
        assert abs(mean[k] - exp(-A(t))) < SIGMAS * err[k], (t, mean[k], exp(-A(t)))
    return mean, err


print(f"Inputs: v = {v} um/us, Ps = {Ps} C/m^2")
print(f"N = {N0} um^-D, J = {J0} um^-D us^-1")
print(f"KAI switched fraction at t0: {1 - exp(-1):.4f}")
print("Simulation (+- one standard error):")

# Both nucleation modes in one, two and three dimensions
for D in (1, 2, 3):
    for label, N, J, n in (("pre-existing", N0, 0.0, D), ("constant rate", 0.0, J0, D + 1)):
        t0 = extended(1.0, D, N, J, v, ball(D)) ** (-1 / n)
        times = [0.6 * t0, t0, 1.4 * t0]
        q, _, gap, share = simulate(D, N, J, linear, times, 2.02 * v * times[-1], RUNS)
        mean, err = check_fraction(q, times, lambda t: extended(t, D, N, J, v, ball(D)))
        slope, slope_err = measured_exponent(q, times)
        assert abs(slope - n) < SIGMAS * slope_err and slope_err < 0.1
        assert gap < 1e-9
        if J > 0:
            assert share > 0.01
        print(f"D={D} {label}: t0 = {t0:.3f} us, n = {slope:.3f} +- {slope_err:.3f},"
              f" c(t0) = {1 - mean[1]:.3f} +- {err[1]:.3f}")
        if D == 2 and J > 0:
            print(f"  phantom share of nuclei up to {times[-1]:.2f} us: {share:.3f}")
            print(f"  largest arrival change by phantoms < 1e-9 us: {gap < 1e-9}")

# Square domains: same exponent, different shape constant
t0 = extended(1.0, 2, 0.0, J0, v, 4.0) ** (-1 / 3)
times = [0.6 * t0, t0, 1.4 * t0]
q, _, gap, _ = simulate(2, 0.0, J0, linear, times, 2.02 * v * times[-1], RUNS, norm="max")
check_fraction(q, times, lambda t: extended(t, 2, 0.0, J0, v, 4.0))
slope, slope_err = measured_exponent(q, times)
assert gap < 1e-9 and abs(slope - 3) < SIGMAS * slope_err
print(f"Squares, D=2, constant rate: t0 = {t0:.3f} us, n = {slope:.3f} +- {slope_err:.3f}")

# Finite number M of independent nuclei approaches the exponential
print(f"Empty-cone probability for A=1, M infinite: {exp(-1):.5f}")
for M in (10, 100, 1000):
    finite = (1 - 1 / M) ** M
    leading = -exp(-1) / (2 * M)
    assert abs((finite - exp(-1)) / leading - 1) < 2 / M
    print(f"  M = {M}: {finite:.5f}")

# Both sources together: exponent drifts from D to D+1
N_mix = 0.01
times = [1.0, 1.5, 2.0]


def A_mix(t):
    return extended(t, 2, N_mix, J0, v, pi)


q, _, gap, _ = simulate(2, N_mix, J0, linear, times, 2.02 * v * times[-1], RUNS)
check_fraction(q, times, A_mix)
slope, slope_err = measured_exponent(q, times)
secant = log(A_mix(2.0) / A_mix(1.0)) / log(2.0)
assert gap < 1e-9 and abs(slope - secant) < SIGMAS * slope_err
print(f"Mixed, D=2, N = {N_mix} um^-2, J = {J0} um^-2 us^-1:")
print(f"  mean n from 1 to 2 us: formula {secant:.3f}, simulation {slope:.3f} +- {slope_err:.3f}")
for t in (0.1, 1.5, 20.0):
    local = 2 + J0 * t / (3 * N_mix + J0 * t)
    h = 1e-4
    numeric = log(A_mix(t * exp(h)) / A_mix(t * exp(-h))) / (2 * h)
    assert abs(local - numeric) < 1e-6
    print(f"  local n at {t} us: {local:.3f}")

# Radius growing as sqrt(k * age): phantoms can overtake real domains
k_growth = 4.0
t0 = (J0 * pi * k_growth / 2) ** -0.5
times = [0.6 * t0, t0, 1.4 * t0]
q, q_all, _, _ = simulate(2, 0.0, J0, lambda d: d * d / k_growth, times,
                          4 * sqrt(k_growth * times[-1]), RUNS)
mean_all, err_all = check_fraction(q_all, times, lambda t: (t / t0) ** 2)
excess, excess_err = mean_error(q - q_all)
assert excess[1] > 4 * excess_err[1]
print(f"Square-root growth, D=2, k = {k_growth} um^2/us, t0 = {t0:.3f} us:")
print(f"  c(t0) with phantoms: {1 - mean_all[1]:.4f} +- {err_all[1]:.4f}")
print(f"  c(t0) real nuclei only: {1 - q[:, 1].mean():.4f}")
print(f"  overestimate by phantoms: {excess[1]:.4f} +- {excess_err[1]:.4f}")

# Isolated small grain: waiting for the first nucleus controls switching
side = 1.0
times = [20.0, 40.0, 80.0]
q, _, gap, _ = simulate(2, 0.0, J0, linear, times, side, 6000, periodic=False, probes=10)
mean, err = mean_error(q)
crossing = sqrt(2) * side / v
for i, t in enumerate(times):
    low = exp(-J0 * side ** 2 * t)
    high = exp(-J0 * side ** 2 * (t - crossing))
    assert low - SIGMAS * err[i] < mean[i] < high + SIGMAS * err[i]
slope, slope_err = measured_exponent(q, times)
assert gap < 1e-9 and abs(slope - 1) < SIGMAS * slope_err + 0.03  # finite crossing time
print(f"Isolated square grain, side {side} um, constant rate:")
print(f"  mean wait {1 / (J0 * side ** 2):.1f} us, longest crossing {crossing:.3f} us")
print(f"  n = {slope:.3f} +- {slope_err:.3f}")

# Switching current of the model film
print("Film example, D=2:")
for label, N, J, n in (("pre-existing", N0, 0.0, 2), ("constant rate", 0.0, J0, 3)):
    t0 = extended(1.0, 2, N, J, v, pi) ** (-1 / n)

    def fraction(t):
        return 1 - exp(-extended(t, 2, N, J, v, pi))

    def rate(t, h=1e-4):
        return (fraction(t + h) - fraction(t - h)) / (2 * h)

    found = minimize_scalar(lambda t: -rate(t), bounds=(0.05 * t0, 3 * t0),
                            method="bounded", options={"xatol": 1e-8})
    peak = t0 * ((n - 1) / n) ** (1 / n)
    product = (n - 1) * exp(-(n - 1) / n)
    assert abs(found.x - peak) < 1e-4
    assert abs(found.x * rate(found.x) - product) < 1e-4
    half = t0 * log(2) ** (1 / n)
    assert abs(fraction(half) - 0.5) < 1e-12
    current = 2 * Ps * product / peak  # C m^-2 us^-1 = 1e6 A m^-2
    print(f" {label}: n = {n}, t0 = {t0:.4f} us, half-switching {half:.4f} us")
    print(f"  current peak at {peak:.4f} us, height {current:.4f} MA/m^2")
    print(f"  j_p t_p/(2 Ps) = {product:.4f}, c at peak = {fraction(peak):.4f}")

print("all tests passed")
```

It prints:

```
Inputs: v = 2.0 um/us, Ps = 0.25 C/m^2
N = 0.05 um^-D, J = 0.02 um^-D us^-1
KAI switched fraction at t0: 0.6321
Simulation (+- one standard error):
D=1 pre-existing: t0 = 5.000 us, n = 0.965 +- 0.021, c(t0) = 0.623 +- 0.010
D=1 constant rate: t0 = 5.000 us, n = 2.018 +- 0.024, c(t0) = 0.629 +- 0.008
D=2 pre-existing: t0 = 1.262 us, n = 1.995 +- 0.021, c(t0) = 0.638 +- 0.007
D=2 constant rate: t0 = 2.285 us, n = 2.996 +- 0.019, c(t0) = 0.632 +- 0.005
  phantom share of nuclei up to 3.20 us: 0.369
  largest arrival change by phantoms < 1e-9 us: True
D=3 pre-existing: t0 = 0.842 us, n = 2.998 +- 0.018, c(t0) = 0.635 +- 0.005
D=3 constant rate: t0 = 1.563 us, n = 4.014 +- 0.017, c(t0) = 0.630 +- 0.004
Squares, D=2, constant rate: t0 = 2.109 us, n = 3.022 +- 0.022
Empty-cone probability for A=1, M infinite: 0.36788
  M = 10: 0.34868
  M = 100: 0.36603
  M = 1000: 0.36770
Mixed, D=2, N = 0.01 um^-2, J = 0.02 um^-2 us^-1:
  mean n from 1 to 2 us: formula 2.485, simulation 2.473 +- 0.021
  local n at 0.1 us: 2.062
  local n at 1.5 us: 2.500
  local n at 20.0 us: 2.930
Square-root growth, D=2, k = 4.0 um^2/us, t0 = 2.821 us:
  c(t0) with phantoms: 0.6346 +- 0.0036
  c(t0) real nuclei only: 0.6270
  overestimate by phantoms: 0.0075 +- 0.0004
Isolated square grain, side 1.0 um, constant rate:
  mean wait 50.0 us, longest crossing 0.707 us
  n = 1.015 +- 0.016
Film example, D=2:
 pre-existing: n = 2, t0 = 1.2616 us, half-switching 1.0503 us
  current peak at 0.8921 us, height 0.3400 MA/m^2
  j_p t_p/(2 Ps) = 0.6065, c at peak = 0.3935
 constant rate: n = 3, t0 = 2.2854 us, half-switching 2.0226 us
  current peak at 1.9965 us, height 0.2572 MA/m^2
  j_p t_p/(2 Ps) = 1.0268, c at peak = 0.4866
all tests passed
```
